# Bounded backward Euler steps for trap occupancy in current collapse: a numerical check

```python
"""
Result under test: for df/dt = a(1-f) - b f with frozen a,b >= 0,
backward Euler keeps trap occupancy f in [0,1] for every step h > 0.
Forward Euler keeps all of [0,1] inside only if h*max(a,b) <= 1.
a: filling rate; b: emptying rate; s=a+b; f_inf=a/s.
The example uses rough round values for an electron trap in a gallium
nitride power transistor. Lengths are in cm and rates in 1/s unless named,
but the electrostatic and tunnelling formulas use SI units.
Trap depth is an effective depth that includes the degeneracy factor.
"""
import numpy as np
from scipy.constants import k, e, hbar, m_e, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def slope(f, a, b):
    return a * (1 - f) - b * f


def backward_step(f, a, b, h):
    return (f + h * a) / (1 + h * (a + b))


def forward_step(f, a, b, h):
    return f + h * slope(f, a, b)


def exact_occupancy(f, a, b, t):
    limit = a / (a + b)
    return limit + (f - limit) * np.exp(-(a + b) * t)


def implicit_root(f, fill, b, h, low=0.0, high=1.0):
    """Solve the implicit step with a filling rate that may depend on f."""
    return brentq(lambda x: x - f - h * slope(x, fill(x), b),
                  low, high, xtol=1e-14, rtol=1e-14)


# Backward step: root of its definition, searched well outside [0,1].
rng = np.random.default_rng(12)
for trial in range(1500):
    ha, hb = 10 ** rng.uniform(-6, 8, 2)
    if trial % 10 == 0:
        ha = 0.0
    if trial % 15 == 0:
        hb = 0.0
    f0 = (0.0, 1.0, rng.random())[trial % 3]
    root = implicit_root(f0, lambda x: ha, hb, 1.0, -5.0, 5.0)
    assert abs(root - backward_step(f0, ha, hb, 1.0)) < 1e-11
    assert -1e-12 <= root <= 1 + 1e-12
    if ha + hb > 0:
        limit = ha / (ha + hb)
        assert min(f0, limit) - 1e-11 <= root <= max(f0, limit) + 1e-11

# A negative emptying rate removes the guarantee.
negative_rate_result = implicit_root(1.0, lambda x: 1.0, -0.5, 1.0, -5, 5)
assert negative_rate_result > 1

# Forward step: direct images of many starting values.
starts = np.linspace(0, 1, 21)
for ha, hb in rng.uniform(0, 2, (3000, 2)):
    if abs(max(ha, hb) - 1) < 1e-9:
        continue
    image = forward_step(starts, ha, hb, 1.0)
    inside = image.min() >= -1e-12 and image.max() <= 1 + 1e-12
    assert inside == (max(ha, hb) <= 1)

# Example inputs.
temperature = 300.0
hot_temperature = 400.0
mass_ratio = 0.2
mass = mass_ratio * m_e
depth_eV = 0.6
cross_section = 1e-15
leak_density = 1e12
trap_sheet = 1e12
channel_sheet = 8e12
layer_nm = 100.0
stretch_um = 1.0
permittivity_ratio = 9.0
drift_speed = 2e7
stress_field = 0.2
peak_field = 1.0
breakdown_field = 3.0
gap_eV = 3.4
stress_time = 10e-3
fill_step = 1e-3


def thermal_data(T):
    speed = 100 * np.sqrt(8 * k * T / (np.pi * mass))
    band_density = 2e-6 * (mass * k * T / (2 * np.pi * hbar**2)) ** 1.5
    emission = (cross_section * speed * band_density
                * np.exp(-depth_eV * e / (k * T)))
    return speed, band_density, emission


speed, band_density, emission = thermal_data(temperature)
capture = cross_section * speed * leak_density
kT = k * temperature
thermal_voltage = kT / e

# Band density and mean speed from a parabolic density of states.
weight = quad(lambda u: np.sqrt(u) * np.exp(-u), 0, 60)[0]
numeric_density = (1e-6 * (2 * mass * kT / hbar**2) ** 1.5
                   / (2 * np.pi**2) * weight)
numeric_speed = (100 * np.sqrt(2 * kT / mass)
                 * quad(lambda u: u * np.exp(-u), 0, 60)[0] / weight)
assert abs(numeric_density / band_density - 1) < 1e-6
assert abs(numeric_speed / speed - 1) < 1e-6

# At equilibrium the kinetic balance must reproduce Fermi occupancy.
for fermi_depth in (0.5, 0.6, 0.7):
    density = numeric_density * np.exp(-fermi_depth / thermal_voltage)
    equilibrium_capture = cross_section * numeric_speed * density
    kinetic = equilibrium_capture / (equilibrium_capture + emission)
    fermi = 1 / (1 + np.exp((fermi_depth - depth_eV) / thermal_voltage))
    assert abs(kinetic - fermi) < 1e-6

# Exact frozen-rate solution against stiff numerical integration.
for f0, a, b, t in ((0, capture, emission, 1e-4), (1, 0, emission, 0.2)):
    reference = solve_ivp(lambda time, y: slope(y, a, b), (0, t), [f0],
                          method="Radau", rtol=1e-9, atol=1e-11).y[0, -1]
    assert abs(reference - exact_occupancy(f0, a, b, t)) < 1e-6

# First-order accuracy and the leading error, with both rates present.
a, b, f0 = 2.0, 3.0, 0.95
s, final_time = a + b, 0.3
errors = []
for count in (1000, 2000):
    f = f0
    for _ in range(count):
        f = backward_step(f, a, b, final_time / count)
    errors.append(f - exact_occupancy(f0, a, b, final_time))
predicted = ((f0 - a / s) * np.exp(-s * final_time)
             * s**2 * final_time * (final_time / 2000) / 2)
assert abs(errors[0] / errors[1] - 2) < 0.01
assert abs(errors[1] / predicted - 1) < 0.01
small_step = 1e-3
one_step_error = (backward_step(f0, a, b, small_step)
                  - exact_occupancy(f0, a, b, small_step))
assert abs(one_step_error / ((f0 - a / s) * (s * small_step)**2 / 2)
           - 1) < 0.02

# Filling: large backward and forward steps from empty traps.
backward_fill = [0.0]
for _ in range(round(stress_time / fill_step)):
    backward_fill.append(backward_step(backward_fill[-1], capture,
                                       emission, fill_step))
assert min(backward_fill) >= 0 and max(backward_fill) <= 1
forward_fill = [0.0]
for _ in range(2):
    forward_fill.append(forward_step(forward_fill[-1], capture,
                                     emission, fill_step))
assert forward_fill[1] > 1 and forward_fill[2] < 0

# A forward run may be stable and still leave the physical interval.
medium_step = 50e-6
medium_run = [0.0]
for _ in range(60):
    medium_run.append(forward_step(medium_run[-1], capture,
                                   emission, medium_step))
fill_limit = capture / (capture + emission)
assert medium_run[1] > 1
assert abs(medium_run[-1] - fill_limit) < 1e-10

# Recovery with no recapture.
recovery_step, recovery_time = 0.01, 0.2
recovered = backward_fill[-1]
for _ in range(round(recovery_time / recovery_step)):
    recovered = backward_step(recovered, 0, emission, recovery_step)
    assert 0 <= recovered <= 1
recovered_exact = exact_occupancy(backward_fill[-1], 0, emission,
                                  recovery_time)
forward_recovery = forward_step(1.0, 0, emission, 1.0)
assert forward_recovery < 0

# Potential of trapped charge above a grounded channel.
permittivity = permittivity_ratio * epsilon_0
sheet_SI = trap_sheet * 1e4
thickness = layer_nm * 1e-9
trap_field = e * sheet_SI / permittivity
trap_voltage = trap_field * thickness / 2
positions = (np.arange(1000) + 0.5) * thickness / 1000
sheet_sum = np.sum(e * sheet_SI / 1000 * positions / permittivity)
assert abs(sheet_sum / trap_voltage - 1) < 1e-10
feedback = trap_voltage / thermal_voltage


def barrier_fill(f):
    return capture * np.exp(-feedback * f)


# For decreasing nonnegative filling, the implicit root is unique.
grid = np.linspace(0, 1, 2001)
for f0 in (0.0, 0.2, 0.8, 1.0):
    for h in (1e-6, 1e-3, 1.0):
        residual = grid - f0 - h * slope(grid, barrier_fill(grid), emission)
        assert residual[0] <= 0 <= residual[-1]
        assert np.all(np.diff(residual) > 0)

lagged = coupled = 0.0
for _ in range(round(stress_time / fill_step)):
    lagged = backward_step(lagged, barrier_fill(lagged), emission, fill_step)
    coupled = implicit_root(coupled, barrier_fill, emission, fill_step)
    assert 0 <= lagged <= 1 and 0 <= coupled <= 1
barrier_reference = solve_ivp(
    lambda time, y: slope(y, barrier_fill(y), emission),
    (0, stress_time), [0.0], method="Radau", rtol=1e-9, atol=1e-11).y[0, -1]
assert abs(coupled - barrier_reference) < 0.02
assert lagged - barrier_reference > 0.5


def tunnel_action(energy, field):
    return 4 * np.sqrt(2 * mass) * energy**1.5 / (3 * hbar * e * field)


def tunnel_factor(field):
    top = depth_eV / thermal_voltage
    return 1 + quad(lambda u: np.exp(u - tunnel_action(kT * u, field)),
                    0, top, epsabs=1e-8, epsrel=1e-8)[0]


# Triangular-barrier action from its path integral in scaled distance.
test_energy, test_field = 0.2 * e, stress_field * 1e8
path_length = test_energy / (e * test_field)
path_action = quad(lambda x: 2 * path_length / hbar
                   * np.sqrt(2 * mass * test_energy * (1 - x)), 0, 1)[0]
assert abs(path_action / tunnel_action(test_energy, test_field) - 1) < 1e-7
stress_factor = tunnel_factor(stress_field * 1e8)
trapped_factor = tunnel_factor(trap_field)
peak_factor = tunnel_factor(peak_field * 1e8)
peak_limit = capture / (capture + peak_factor * emission)
hot_speed, hot_density, hot_emission = thermal_data(hot_temperature)
hot_capture = cross_section * hot_speed * leak_density
hot_limit = hot_capture / (hot_capture + hot_emission)
recapture_density = emission / (cross_section * speed)
leak_current = e * leak_density * drift_speed * layer_nm * 1e-7 * 0.1
capture_current = e * trap_sheet * capture * stretch_um * 1e-4 * 0.1
hole_emission = (cross_section * speed * band_density
                 * np.exp(-(gap_eV - depth_eV) / thermal_voltage))


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Effective mass / electron mass", mass_ratio)
show("Effective trap depth", depth_eV, "eV")
show("Capture cross-section", cross_section, "cm2")
show("Leakage electron density", leak_density, "cm^-3")
show("Trap sheet density", trap_sheet, "cm^-2")
show("Channel sheet density", channel_sheet, "cm^-2")
show("Trap layer thickness", layer_nm, "nm")
show("Mean thermal speed", speed, "cm/s")
show("Band effective density", band_density, "cm^-3")
show("Filling rate a", capture, "s^-1")
show("Emission rate b", emission, "s^-1")
show("Filling time 1/(a+b)", 1e6 / (capture + emission), "us")
show("Recovery time 1/b", 1 / emission, "s")
show("Filling/recovery rate ratio", (capture + emission) / emission)
show("Stress duration", stress_time * 1e3, "ms")
show("Large filling step", fill_step * 1e3, "ms")
show("Step times filling rate, h*a", fill_step * capture)
show("Backward f after step 1", backward_fill[1])
show("Backward f after step 2", backward_fill[2])
show("Forward f after step 1", forward_fill[1])
show("Forward f after step 2", forward_fill[2])
show("Forward bound limit in filling", 1e6 / max(capture, emission), "us")
show("Forward stability limit", 2e6 / (capture + emission), "us")
print("Forward f, 50 us steps 1-3:",
      ", ".join(f"{x:.5f}" for x in medium_run[1:4]))
show("Backward f after stress", backward_fill[-1])
show("Channel loss after stress",
     100 * trap_sheet * backward_fill[-1] / channel_sheet, "%")
show("Channel left by forward step 1",
     100 * (1 - trap_sheet * forward_fill[1] / channel_sheet), "%")
show("Recovery time followed", recovery_time, "s")
show("Recovery step", recovery_step * 1e3, "ms")
show("Recovered f, backward Euler", recovered)
show("Recovered f, exact solution", recovered_exact)
show("Forward f, one 1 s recovery step", forward_recovery)
show("Backward f for h*a=1, h*b=-0.5, f0=1", negative_rate_result)
show("Relative permittivity", permittivity_ratio)
show("Full trapped-charge field", trap_field / 1e8, "MV/cm")
show("Full trapped-charge potential", trap_voltage, "V")
show("Potential / thermal voltage, beta", feedback)
show("Barrier-limited f, stiff reference", barrier_reference)
show("Barrier-limited f, coupled 1 ms steps", coupled)
show("Barrier-limited f, lagged 1 ms steps", lagged)
show("Barrier-limited channel loss",
     100 * trap_sheet * barrier_reference / channel_sheet, "%")
show("Average stress field", stress_field, "MV/cm")
show("Emission factor at stress field", stress_factor)
show("Emission factor at trapped-charge field", trapped_factor)
show("Emission factor at 1 MV/cm, thermally assisted only", peak_factor)
show("Filling limit at 1 MV/cm without dominant direct tunnelling", peak_limit)
show("Emission rate at 400 K", hot_emission, "s^-1")
show("Filling limit at 400 K", hot_limit)
show("Density where recapture equals emission", recapture_density, "cm^-3")
show("Assumed drift speed", drift_speed, "cm/s")
show("Leakage current per width", leak_current * 1e6, "uA/mm")
show("Charged stretch length", stretch_um, "um")
show("Initial capture / leakage current",
     100 * capture_current / leak_current, "%")
show("Electron density / band density", leak_density / band_density)
show("Hole emission for rough 3.4 eV gap", hole_emission, "s^-1")
show("Stress / rough 3 MV/cm breakdown field",
     stress_field / breakdown_field)
print("all tests passed")
```

It prints:

```
Temperature: 300 K
Effective mass / electron mass: 0.2
Effective trap depth: 0.6 eV
Capture cross-section: 1e-15 cm2
Leakage electron density: 1e+12 cm^-3
Trap sheet density: 1e+12 cm^-2
Channel sheet density: 8e+12 cm^-2
Trap layer thickness: 100 nm
Mean thermal speed: 2.4061e+07 cm/s
Band effective density: 2.2445e+18 cm^-3
Filling rate a: 24061 s^-1
Emission rate b: 4.4965 s^-1
Filling time 1/(a+b): 41.553 us
Recovery time 1/b: 0.2224 s
Filling/recovery rate ratio: 5352.1
Stress duration: 10 ms
Large filling step: 1 ms
Step times filling rate, h*a: 24.061
Backward f after step 1: 0.95993
Backward f after step 2: 0.99822
Forward f after step 1: 24.061
Forward f after step 2: -530.92
Forward bound limit in filling: 41.561 us
Forward stability limit: 83.107 us
Forward f, 50 us steps 1-3: 1.20305, 0.95850, 1.00821
Backward f after stress: 0.99981
Channel loss after stress: 12.498 %
Channel left by forward step 1: -200.76 %
Recovery time followed: 0.2 s
Recovery step: 10 ms
Recovered f, backward Euler: 0.41484
Recovered f, exact solution: 0.40678
Forward f, one 1 s recovery step: -3.4965
Backward f for h*a=1, h*b=-0.5, f0=1: 1.3333
Relative permittivity: 9
Full trapped-charge field: 0.20106 MV/cm
Full trapped-charge potential: 1.0053 V
Potential / thermal voltage, beta: 38.886
Barrier-limited f, stiff reference: 0.22461
Barrier-limited f, coupled 1 ms steps: 0.21905
Barrier-limited f, lagged 1 ms steps: 0.92194
Barrier-limited channel loss: 2.8076 %
Average stress field: 0.2 MV/cm
Emission factor at stress field: 5.4884
Emission factor at trapped-charge field: 5.5343
Emission factor at 1 MV/cm, thermally assisted only: 47172
Filling limit at 1 MV/cm without dominant direct tunnelling: 0.10188
Emission rate at 400 K: 2646.3 s^-1
Filling limit at 400 K: 0.91303
Density where recapture equals emission: 1.8688e+08 cm^-3
Assumed drift speed: 2e+07 cm/s
Leakage current per width: 3.2044 uA/mm
Charged stretch length: 1 um
Initial capture / leakage current: 1.203 %
Electron density / band density: 4.4554e-07
Hole emission for rough 3.4 eV gap: 4.9488e-37 s^-1
Stress / rough 3 MV/cm breakdown field: 0.066667
all tests passed
```
